# Coherency energy of a long-period superlattice with harmonic layers: test program

```python
"""Coherency energy of a long-period (001) superlattice of layers A and B.
Result under test, energy per volume above the free bulk crystals:
    W = x(1-x) MA MB delta^2 / (x MA + (1-x) MB)
x: fraction of A; MA, MB: biaxial moduli, with layer energy M*strain^2;
delta = (aA-aB)/a0: misfit, a0 being the mean lattice parameter.
The independent side is an atomistic Keating model of diamond layers:
bond and angle energies are summed and all layer spacings are relaxed.
Lengths are in nm, moduli in GPa, energies in GPa nm^3 = 1e-18 J.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.optimize import brentq, minimize_scalar

EV = 1e-18 / charge


def residuals(a, h, d, alpha, beta):
    """Square roots of Keating terms; h are spacings between atomic layers."""
    p2 = a**2 / 8
    d_prev = np.roll(d, 1)
    h_prev = np.roll(h, 1, axis=-1)
    beta_pair = np.sqrt(beta * np.roll(beta, 1))
    stretch = np.sqrt(0.75 * alpha) / d * (p2 + h**2 - d**2)
    same_side = np.sqrt(0.75 * beta) / d * (h**2 - p2 + d**2 / 3)
    across = np.sqrt(1.5 * beta_pair / (d * d_prev)) * (
        d * d_prev / 3 - h * h_prev)
    return np.concatenate([stretch, same_side, across], axis=-1)


def relax(layers, lattice, elastic, fixed_a=None):
    """Energy per atom, in-plane lattice parameter and relaxed spacings.
    layers lists the species (0 = A, 1 = B) of successive atomic layers."""
    layers = np.asarray(layers)
    lat = np.asarray(lattice)
    c11, c12 = np.asarray(elastic).T
    alpha_s = lat * (c11 + 3 * c12) / 4
    beta_s = lat * (c11 - c12) / 4

    def bond_mean(values):
        v = values[layers]
        return (v + np.roll(v, -1)) / 2

    d = bond_mean(np.sqrt(3) * lat / 4)
    alpha, beta = bond_mean(alpha_s), bond_mean(beta_s)
    h = d / np.sqrt(3)
    free = fixed_a is None
    q = np.append(h, lat[layers].mean()) if free else h.copy()

    def res(z):
        if free:
            return residuals(z[..., -1:], z[..., :-1], d, alpha, beta)
        return residuals(fixed_a, z, d, alpha, beta)

    converged = False
    for _ in range(60):
        jac = res(q + 1e-30j * np.eye(len(q))).imag.T / 1e-30
        step = np.linalg.lstsq(jac, -res(q), rcond=None)[0]
        q = q + step
        if np.max(np.abs(step)) < 1e-13:
            converged = True
            break
    assert converged
    energy = np.sum(res(q)**2) / len(layers)
    return energy, (q[-1] if free else fixed_a), (q[:-1] if free else q)


def biaxial(c):
    return c[0] + c[1] - 2 * c[1]**2 / c[0]


def coherency(x, ma, mb, delta):
    return x * (1 - x) * ma * mb * delta**2 / (x * ma + (1 - x) * mb)


def constituent_energy(a, x, lattice, elastic):
    return (x * relax([0], lattice, elastic, a)[0]
            + (1 - x) * relax([1], lattice, elastic, a)[0])


def constituent_minimum(x, lattice, elastic):
    """Infinite-period energy per atom, by direct search over a."""
    out = minimize_scalar(constituent_energy, args=(x, lattice, elastic),
                          bounds=(min(lattice), max(lattice)),
                          method="bounded", options={"xatol": 1e-10})
    return out.fun, out.x


# Rough typical inputs: A = germanium, B = silicon.
lattice = (0.566, 0.543)
elastic = ((130.0, 50.0), (165.0, 65.0))
a0 = sum(lattice) / 2
v0 = a0**3 / 8
delta = (lattice[0] - lattice[1]) / a0
MA, MB = map(biaxial, elastic)

# Strained bulk cells: modulus, normal strain and in-plane stress.
s = 1e-3
poisson_numeric, modulus_numeric = [], []
for k in (0, 1):
    a, c = lattice[k], elastic[k]
    v = a**3 / 8
    wp, _, hp = relax([k], lattice, elastic, a * (1 + s))
    wm, _, hm = relax([k], lattice, elastic, a * (1 - s))
    modulus_numeric.append((wp + wm) / (2 * v * s**2))
    poisson_numeric.append((hp[0] - hm[0]) / (2 * s * a / 4))
    assert abs(modulus_numeric[k] / biaxial(c) - 1) < 1e-4
    assert abs(poisson_numeric[k] + 2 * c[1] / c[0]) < 1e-4
    t = 1e-4
    w2 = relax([k], lattice, elastic, a * (1 + s + t))[0]
    w1 = relax([k], lattice, elastic, a * (1 + s - t))[0]
    stress = (w2 - w1) / (4 * t * v)
    # Cubic terms change the stress by a relative amount of order s.
    assert abs(stress / (biaxial(c) * s) - 1) < 1e-2

# Small misfit: energy and common lattice, also for unequal moduli.
small = 1e-4
lat_small = (a0 * (1 + small / 2), a0 * (1 - small / 2))
contrast = ((130.0, 50.0), (390.0, 150.0))
worst = 0.0
for cs in (elastic, contrast):
    ma, mb = map(biaxial, cs)
    for x in (0.25, 0.5, 0.75):
        w, a_min = constituent_minimum(x, lat_small, cs)
        error = abs(w / (v0 * coherency(x, ma, mb, small)) - 1)
        worst = max(worst, error)
        stiff = x * ma + (1 - x) * mb
        a_star = (x * ma * lat_small[0]
                  + (1 - x) * mb * lat_small[1]) / stiff
        assert error < 1e-3
        assert abs(a_min - a_star) < 1e-3 * a0 * small
        # A substrate off the free optimum costs a further quadratic term.
        a_sub = lat_small[1] - 0.5 * a0 * small
        w_sub = constituent_energy(a_sub, x, lat_small, cs)
        rule = (coherency(x, ma, mb, small)
                + stiff * ((a_sub - a_star) / a0)**2)
        assert abs(w_sub / (v0 * rule) - 1) < 1e-3

# Composition of greatest coherency energy, by direct search.
mc = biaxial(contrast[1])
x_rule = np.sqrt(mc) / (np.sqrt(MA) + np.sqrt(mc))
x_found = minimize_scalar(
    lambda x: -constituent_minimum(x, lat_small, contrast)[0] / v0 / small**2,
    bounds=(0.3, 0.9), method="bounded", options={"xatol": 1e-4}).x
assert abs(x_found - x_rule) < 2e-3

# Complete superlattices: approach to the long-period limit.
periods = (16, 32, 64, 128)
deviations = []
for n in periods:
    w = relax([0] * (n // 2) + [1] * (n // 2), lat_small, elastic)[0]
    deviations.append(w / (v0 * coherency(0.5, MA, MB, small)) - 1)
assert abs(deviations[2] / deviations[3] - 2) < 0.1
w128 = relax([0] * 32 + [1] * 96, lat_small, contrast)[0]
w256 = relax([0] * 64 + [1] * 192, lat_small, contrast)[0]
limit_ratio = (2 * w256 - w128) / (v0 * coherency(0.25, MA, mc, small))
# The remaining extrapolation error is of second order in 1/period.
assert abs(limit_ratio - 1) < 3e-3

# Worked example, 28 + 28 atomic layers.
x, n_layer = 0.5, 28
D = x * MA + (1 - x) * MB
eA, eB = -(1 - x) * MB * delta / D, x * MA * delta / D
a_star = (x * MA * lattice[0] + (1 - x) * MB * lattice[1]) / D
W = coherency(x, MA, MB, delta)
per_atom = W * v0 * EV * 1000
w_bulk, a_bulk = constituent_minimum(x, lattice, elastic)
w_super, a_super, _ = relax([0] * n_layer + [1] * n_layer, lattice, elastic)
anharmonic = w_bulk * EV * 1000 / per_atom - 1
finite = w_super / w_bulk - 1
for scale in (0.25, 0.5, 1.0):
    f = scale * delta
    pair = (a0 * (1 + f / 2), a0 * (1 - f / 2))
    ratio = constituent_minimum(x, pair, elastic)[0] / (
        v0 * coherency(x, MA, MB, f))
    assert abs(ratio - 1) < 2 * f

# Rough sizes of effects outside the model.
chemical_cell = 10.0       # meV per interface and primitive in-plane cell, assumed
chemical = 2 * chemical_cell / (2 * n_layer)
expansion_gap = 3e-6       # per K, A minus B, assumed
heating = 500.0            # K, assumed
thermal = ((delta + expansion_gap * heating) / delta)**2 - 1
norm_spread = (lattice[0] / lattice[1])**2 - 1


def critical_thickness(k, strain):
    """Layer force on a 60-degree dislocation against two line tensions."""
    c11, c12 = elastic[k]
    nu = c12 / (c11 + c12)
    M = biaxial(elastic[k])
    G = M * (1 - nu) / (2 * (1 + nu))
    b = lattice[k] / np.sqrt(2)

    def net_force(h):
        tension = (G * b**2 * (1 - nu / 4) / (4 * np.pi * (1 - nu))
                   * (np.log(h / b) + 1))
        return M * abs(strain) * (b / 2) * h - 2 * tension
    return brentq(net_force, 2 * b, 200.0)


hcA, hcB = critical_thickness(0, eA), critical_thickness(1, eB)
tA, tB = (n_layer * a / 4 for a in lattice)
assert tA < hcA and tB < hcB

print("Inputs: A = Ge, B = Si, rough typical values")
print(f"lattice parameters A, B: {lattice[0]:.3f}, {lattice[1]:.3f} nm")
print(f"C11, C12 of A: {elastic[0][0]:.0f}, {elastic[0][1]:.0f} GPa")
print(f"C11, C12 of B: {elastic[1][0]:.0f}, {elastic[1][1]:.0f} GPa")
print(f"fraction x of A: {x:.2f}; atomic layers each: {n_layer}")
print(f"mean lattice parameter a0: {a0:.4f} nm")
print(f"mean volume per atom: {v0:.5f} nm^3")
print(f"misfit delta: {100 * delta:.3f} %")
print(f"biaxial moduli MA, MB: {MA:.2f}, {MB:.2f} GPa")
print(f"same from strained atomistic bulk: {modulus_numeric[0]:.2f}, "
      f"{modulus_numeric[1]:.2f} GPa")
print(f"normal/in-plane strain A, B (atomistic): "
      f"{poisson_numeric[0]:.4f}, {poisson_numeric[1]:.4f}")
print(f"weighted modulus D: {D:.2f} GPa")
print(f"in-plane strains A, B: {100 * eA:.3f}, {100 * eB:.3f} %")
print(f"harmonic in-plane stresses A, B: {MA * eA:.3f}, {MB * eB:.3f} GPa")
print(f"common lattice parameter, harmonic: {a_star:.5f} nm")
print(f"coherency energy: {W * 1000:.2f} MJ/m^3 = {per_atom:.3f} meV/atom")
x_top = np.sqrt(MB) / (np.sqrt(MA) + np.sqrt(MB))
print(f"x of greatest coherency energy: {x_top:.4f}")
print(f"harmonic energy if held to B substrate: {x * MA * delta**2 * 1000:.2f} MJ/m^3")
print("Tests at small misfit")
print(f"test misfit: {100 * small:.3f} %")
print(f"largest relative error of energy formula: {worst:.1e}")
print(f"unequal-moduli test, MA, MB: {MA:.2f}, {mc:.2f} GPa")
print(f"best x there, search and rule: {x_found:.4f}, {x_rule:.4f}")
print(f"extrapolated superlattice/formula, x=0.25: {limit_ratio:.5f}")
for n, dev in zip(periods, deviations):
    print(f"period {n:3d} atomic layers, energy deviation: {100 * dev:.3f} %")
print("Example: full Keating energies at the actual misfit")
print(f"infinite period: {w_bulk * EV * 1000:.3f} meV/atom, "
      f"a = {a_bulk:.5f} nm")
print(f"28 + 28 layers: {w_super * EV * 1000:.3f} meV/atom, "
      f"a = {a_super:.5f} nm")
print(f"anharmonic and normalization change: {100 * anharmonic:.2f} %")
print(f"finite-period change: {100 * finite:.2f} %")
print("Further neglected effects, rough estimates")
print(f"delta^2 spread, dividing by aB or aA: {100 * norm_spread:.1f} %")
print(f"assumed chemical energy per primitive interface cell: {chemical_cell:.0f} meV")
print(f"its contribution: {chemical:.2f} meV/atom, "
      f"{100 * chemical / per_atom:.1f} % of coherency energy")
print(f"assumed expansion difference: {expansion_gap:.1e} 1/K")
print(f"assumed heating: {heating:.0f} K")
print(f"energy change by thermal misfit: {100 * thermal:.1f} %")
print(f"layer thicknesses A, B: {tA:.2f}, {tB:.2f} nm")
print(f"critical thicknesses A, B, if two dislocation lines form: {hcA:.1f}, {hcB:.1f} nm")
print("checks complete")
```

Printed output:

```
Inputs: A = Ge, B = Si, rough typical values
lattice parameters A, B: 0.566, 0.543 nm
C11, C12 of A: 130, 50 GPa
C11, C12 of B: 165, 65 GPa
fraction x of A: 0.50; atomic layers each: 28
mean lattice parameter a0: 0.5545 nm
mean volume per atom: 0.02131 nm^3
misfit delta: 4.148 %
biaxial moduli MA, MB: 141.54, 178.79 GPa
same from strained atomistic bulk: 141.54, 178.79 GPa
normal/in-plane strain A, B (atomistic): -0.7692, -0.7879
weighted modulus D: 160.16 GPa
in-plane strains A, B: -2.315, 1.833 %
harmonic in-plane stresses A, B: -3.277, 3.277 GPa
common lattice parameter, harmonic: 0.55316 nm
coherency energy: 67.96 MJ/m^3 = 9.040 meV/atom
x of greatest coherency energy: 0.5292
harmonic energy if held to B substrate: 121.76 MJ/m^3
Tests at small misfit
test misfit: 0.010 %
largest relative error of energy formula: 4.0e-05
unequal-moduli test, MA, MB: 141.54, 424.62 GPa
best x there, search and rule: 0.6340, 0.6340
extrapolated superlattice/formula, x=0.25: 1.00002
period  16 atomic layers, energy deviation: -12.929 %
period  32 atomic layers, energy deviation: -6.459 %
period  64 atomic layers, energy deviation: -3.228 %
period 128 atomic layers, energy deviation: -1.614 %
Example: full Keating energies at the actual misfit
infinite period: 9.018 meV/atom, a = 0.55305 nm
28 + 28 layers: 8.686 meV/atom, a = 0.55310 nm
anharmonic and normalization change: -0.24 %
finite-period change: -3.68 %
Further neglected effects, rough estimates
delta^2 spread, dividing by aB or aA: 8.7 %
assumed chemical energy per primitive interface cell: 10 meV
its contribution: 0.36 meV/atom, 4.0 % of coherency energy
assumed expansion difference: 3.0e-06 1/K
assumed heating: 500 K
energy change by thermal misfit: 7.4 %
layer thicknesses A, B: 3.96, 3.80 nm
critical thicknesses A, B, if two dislocation lines form: 8.0, 10.4 nm
checks complete
```
